\section*{Tunnelling Correction to Thermionic Emission and Its Lowest Usable Temperature}

\section{A leaking gate, first without tunnelling}

A metal gate sits on an oxide and the field in the oxide pulls electrons away from the metal. If the oxide is thick enough to suppress direct tunnelling and its defects carry no current, the leakage at high temperature consists mostly of electrons that pass over the barrier. On cooling, a growing share passes through it just below the top. How large is this share, and down to what temperature can it be treated as a correction to the current over the top?

Let $x$ point from the metal into the oxide and measure energies from the Fermi level of the metal. The barrier top lies at $V_0\gg kT$. I assume ballistic motion, conserved transverse wave vector $\mathbf k_\parallel$, an isotropic oxide mass $m$, and no return current from the far electrode. An electron of total energy $E$ meets the barrier with normal energy
\begin{equation}
W=E-\varepsilon,\qquad \varepsilon=\frac{\hbar^2k_\parallel^2}{2m}.
\end{equation}
The mass here is that of the oxide, because the transverse motion in the oxide raises the barrier top by $\varepsilon$. I take the transmission $\mathcal T$ to depend on $W$ alone.

With two spins, the flux in $dk_x$ is $2v_x\,dk_x/2\pi$, and $v_x\,dk_x=dW/\hbar$. The transverse states contribute $d^2k_\parallel/(2\pi)^2=m\,d\varepsilon/(2\pi\hbar^2)$. The prefactor is therefore $e/(\pi\hbar)\times m/(2\pi\hbar^2)$, and
\begin{align}
J&=\frac{em}{2\pi^2\hbar^3}\int dW\,\mathcal T(W)\int_0^\infty\frac{d\varepsilon}{1+e^{(W+\varepsilon)/kT}}\nonumber\\
&=\frac{em\,kT}{2\pi^2\hbar^3}\int dW\,\mathcal T(W)\ln\!\left(1+e^{-W/kT}\right).
\label{J}
\end{align}
The inner integral follows from the antiderivative $-kT\ln(1+e^{-(W+\varepsilon)/kT})$.

The simplest case is a classical barrier: $\mathcal T=0$ below $V_0$ and $\mathcal T=1$ above. Since $V_0\gg kT$, the logarithm may be replaced by $e^{-W/kT}$, whose integral from $V_0$ upwards is $kT\,e^{-V_0/kT}$. Hence
\begin{equation}
J_0=A^*T^2e^{-V_0/kT},\qquad A^*=\frac{emk^2}{2\pi^2\hbar^3}.
\end{equation}
Every other transmission can be described by the factor
\begin{equation}
C=\frac{J}{J_0}=\frac{e^{V_0/kT}}{kT}\int dW\,\mathcal T(W)\ln\!\left(1+e^{-W/kT}\right).
\label{C}
\end{equation}

\section{A smooth top: the inverted parabola}

Near a smooth maximum at $x_m$,
\begin{equation}
V(x)=V_0-\tfrac12m\omega^2(x-x_m)^2 .
\end{equation}
Set $\xi=(x-x_m)\sqrt{m\omega/\hbar}$ and $\epsilon=(W-V_0)/\hbar\omega$. Multiplying the Schr\"odinger equation by $-2/\hbar\omega$ gives
\begin{equation}
\psi''+(\xi^2+2\epsilon)\psi=0 .
\end{equation}
With $\psi=e^{i\xi^2/2}g$ the terms in $\xi^2g$ cancel, leaving
\begin{equation}
g''+2i\xi g'+(i+2\epsilon)g=0 .
\label{g}
\end{equation}
Try
\begin{equation}
g=\int_0^\infty t^{s-1}e^{\phi}\,dt,\qquad \phi=i\xi t+\frac{it^2}{4},
\end{equation}
with the path turned to the ray $\arg t=\pi/4$ at large $|t|$, where $e^{it^2/4}$ decays. Under the integral $g''$ brings down $-t^2$. Because $i\xi e^\phi=\partial_te^\phi-\tfrac{it}{2}e^\phi$, the second term is
\begin{equation}
2i\xi\,(it)\,e^\phi=2it\,\partial_te^\phi+t^2e^\phi .
\end{equation}
The $t^2$ terms cancel. Integration by parts turns $\int t^{s-1}2it\,\partial_te^\phi\,dt$ into $-2is\,g$; the boundary terms vanish if $\mathrm{Re}\,s>0$. Equation (\ref{g}) then requires $-2is+i+2\epsilon=0$, so
\begin{equation}
s=\tfrac12-i\epsilon .
\end{equation}

Now read off the waves. For $\xi\to+\infty$ only $t\sim1/\xi$ matters. There $e^{it^2/4}\to1$, and rotating the path to the imaginary axis gives
\begin{equation}
\psi\to\Gamma(s)\,e^{i\pi s/2}\,\xi^{-s}e^{i\xi^2/2}.
\end{equation}
Its local wave number is $+\xi$, so this is the transmitted wave, moving right. For $\xi=-\eta\to-\infty$ there are two contributions. The endpoint $t=0$ gives the same form with $i^s$ replaced by $(-i)^s$. The phase $-\eta t+t^2/4$ is also stationary at $t=2\eta$, where it equals $-\eta^2$ and has second derivative $1/2$. Thus
\begin{equation}
\psi\to\Gamma(s)e^{-i\pi s/2}\eta^{-s}e^{i\eta^2/2}
+\sqrt{4\pi}\,e^{i\pi/4}(2\eta)^{s-1}e^{-i\eta^2/2}.
\end{equation}
At negative $\xi$ the first wave moves left and is the reflected one; the second moves right and is the incident one. All amplitudes fall as $|\xi|^{-1/2}$ while the wave number grows as $|\xi|$, so each flux is constant, as it must be. Since $|e^{\pm i\pi s/2}|^2=e^{\pm\pi\epsilon}$, the reflected and transmitted fractions satisfy
\begin{equation}
\frac{R}{\mathcal T}=\frac{e^{-\pi\epsilon}}{e^{\pi\epsilon}}=e^{-2\pi\epsilon}.
\end{equation}
Flux conservation, $R+\mathcal T=1$, now gives Kemble's transmission,
\begin{equation}
\mathcal T(W)=\frac{1}{1+e^{-2\pi(W-V_0)/\hbar\omega}} ,
\label{kemble}
\end{equation}
which is exact for the unbounded parabola. At the top it is $1/2$; for $\hbar\omega\to0$ it becomes the classical step. Direct integration of the wave equation at six energies between $\epsilon=-1$ and $0.6$ agrees with it to a relative $3\times10^{-5}$.

\section{The thermal average}

Write $y=W-V_0$, $a=1/kT$ and $b=2\pi/\hbar\omega$. With the Boltzmann form of the supply, (\ref{C}) becomes
\begin{equation}
C=a\,I,\qquad I=\int_{-\infty}^{\infty}h(y)\,dy,\qquad h(y)=\frac{e^{-ay}}{1+e^{-by}} .
\end{equation}
For $y\to+\infty$ the integrand falls as $e^{-ay}$. For $y\to-\infty$ it behaves as $e^{(b-a)y}$, so convergence requires $a<b$.

Integrate $h(z)$ around the rectangle with lower side on the real axis and height $2\pi/b$. The vertical sides vanish when $0<a<b$. On the upper side $h(y+2\pi i/b)=e^{-2\pi ia/b}h(y)$, traversed backwards. The pole inside is at $z=i\pi/b$, where $e^{-bz}=-1$ and the denominator has derivative $-be^{-bz}=b$. The residue is therefore $e^{-i\pi a/b}/b$, and
\begin{equation}
\left(1-e^{-2\pi ia/b}\right)I=\frac{2\pi i}{b}e^{-i\pi a/b}
\quad\Rightarrow\quad I=\frac{\pi/b}{\sin(\pi a/b)} .
\end{equation}
Since $\pi a/b=\hbar\omega/2kT\equiv\theta$,
\begin{equation}
C=\frac{\theta}{\sin\theta}=\frac{\hbar\omega/2kT}{\sin(\hbar\omega/2kT)},
\qquad T>T_c=\frac{\hbar\omega}{2\pi k}.
\label{main}
\end{equation}
When $T\gg T_c$, $C\simeq1+\theta^2/6$. Tunnelling below the top then slightly outweighs reflection above it, because the Boltzmann factor favours the lower energies.

\section{What happens at $T_c$}

Setting $h'(y)=0$ gives $e^{-by}=a/(b-a)$. As $b/a=T/T_c$, the emitted distribution peaks at
\begin{equation}
W_{\rm peak}=V_0+\frac{\hbar\omega}{2\pi}\ln\!\left(\frac{T}{T_c}-1\right).
\end{equation}
The peak crosses the barrier top at $2T_c$ and runs to $-\infty$ as $T\to T_c$. At the same time the decay depth $1/(b-a)$ diverges. The formula reflects this: $\theta=\pi T_c/T$, so just above $T_c$ one has $C\simeq T_c/(T-T_c)$.

Below $T_c$ the integral has no finite value and $\theta/\sin\theta$ no longer represents it. For $T_c/2<T<T_c$ the expression is negative. Just below $T_c/2$ it is positive again, so a positive value is no sign of validity.

The infinity comes from applying the Boltzmann supply below the Fermi level, where the true supply grows only linearly with depth. To see this, keep the logarithm in (\ref{C}) and set $T=T_c$, so $a=b$. With $q=e^{aW}$ and $Q=e^{aV_0}\gg1$,
\begin{equation}
C(T_c)=\int_0^\infty\frac{Q}{q+Q}\ln\!\left(1+\frac1q\right)dq .
\end{equation}
Split at $M$ with $1\ll M\ll Q$. Below $M$ the fraction is nearly one and the integral is $(M+1)\ln(M+1)-M\ln M\simeq1+\ln M$. Above $M$ the logarithm is nearly $1/q$, giving $\ln[(M+Q)/M]\simeq\ln Q-\ln M$. The sum is
\begin{equation}
C(T_c)\simeq1+\frac{V_0}{kT_c},
\end{equation}
finite but large. Within a few per cent above $T_c$ the sine formula therefore overestimates the current even for a parabola. At $T_c$ the parabola spreads emission over the whole depth $V_0$, where no real barrier need be parabolic. The shape of the real barrier must therefore enter before $T_c$ is reached.

\section{The image-force barrier}

For a metal under a uniform field $F$, put $f=eF$ and $A=e^2/16\pi\varepsilon_i$, where $\varepsilon_i$ is the permittivity that screens the image force. Then
\begin{equation}
V=\Phi-\frac Ax-fx,\qquad V'=\frac A{x^2}-f,\qquad V''=-\frac{2A}{x^3}.
\end{equation}
The top is at $x_m=\sqrt{A/f}$, lowered by $D=2\sqrt{Af}$, and $m\omega^2=2A/x_m^3$. Using $A=fx_m^2$,
\begin{equation}
\omega^2=\frac{2f}{mx_m}=\frac{2f^{3/2}}{mA^{1/2}},\qquad T_c\propto F^{3/4}m^{-1/2}A^{-1/4}.
\end{equation}

How quickly does this barrier depart from its parabola? At depth $u=V_0-W$ the tunnelling exponent is $S=(2/\hbar)\int\sqrt{2m(V-W)}\,dx$. Between the turning points $x_1,x_2$,
\begin{equation}
V-W=\frac{f(x-x_1)(x_2-x)}{x}.
\end{equation}
Put $x=c+r\sin\alpha$, with $c=(D+u)/2f=x_m(1+u/D)$ and $r^2=c^2-x_m^2$. The endpoints add nothing to the derivative, because the integrand vanishes there, so
\begin{equation}
\frac{dS}{du}=\frac1\hbar\sqrt{\frac{2m}{f}}\int_{-\pi/2}^{\pi/2}\sqrt{c+r\sin\alpha}\;d\alpha .
\end{equation}
For small $\delta=u/D$, $r^2\simeq2\delta x_m^2$. The factor $\sqrt c$ contributes $1+\delta/2$. The average of the square root contributes $1-r^2/16c^2\simeq1-\delta/8$. The prefactor $(\pi/\hbar)\sqrt{2mx_m/f}$ is $b$, by the formula for $\omega^2$. Integrating $b(1+3\delta/8)$,
\begin{equation}
S=bu\left(1+\frac{3u}{16D}+\cdots\right).
\end{equation}
The image barrier is more opaque than its parabola at small depth. As a semiclassical comparison I use $\mathcal T=1/(1+e^S)$, with $S$ continued above the top; this reduces to (\ref{kemble}) for a parabola.

\section{Numbers for a crystalline oxide}

Take rough typical values for a metal on undoped crystalline gallium oxide: $\Phi=1.1$ eV, $m=0.28\,m_0$, relative optical permittivity 3.6, $F=0.3$ MV/cm, $T=400$ K and a 50 nm layer. Here $f=0.03$ eV/nm and $A=0.100$ eV\,nm, so
\begin{align}
x_m&=\sqrt{0.100/0.03}=1.83\ \text{nm},& D&=2\sqrt{0.100\times0.03}=0.110\ \text{eV},\nonumber\\
V_0&=1.1-0.110=0.990\ \text{eV},& m\omega^2&=0.200/1.826^3=0.0329\ \text{eV/nm}^2 .
\end{align}
This curvature gives $\hbar\omega=0.0946$ eV and $T_c=175$ K. With $kT=0.03447$ eV, $\theta=0.09457/0.06894=1.372$ and
\begin{equation}
C=\frac{1.372}{\sin1.372}=1.40 .
\end{equation}
The classical $1.79\times10^{-6}$ A/cm$^2$ becomes $2.50\times10^{-6}$ A/cm$^2$. A separate double sum over total and transverse energy, with Fermi--Dirac occupation and the same parabola, gives the same value. The high-temperature expansion would give 1.31.

The decay depth is $1/(66.4-29.0)=0.027$ eV. At that depth the first anharmonic term in $S$ is $3bu^2/16D\simeq0.08$, small beside one, yet the full image barrier already cuts the excess $C-1$ from 0.40 to 0.31. Cooling at fixed field widens the gap:

\begin{center}
\begin{tabular}{ccc}
$T$ (K) & $\theta/\sin\theta$ & image barrier, semiclassical\\
600 & 1.15 & 1.12\\
400 & 1.40 & 1.31\\
300 & 1.89 & 1.66\\
250 & 2.70 & 2.14\\
200 & 7.08 & 3.55
\end{tabular}
\end{center}

The sine formula is 10\% above the semiclassical image-barrier result at 334 K, nearly twice $T_c$. Thus $T_c$ marks the divergence, and a working limit lies higher and depends on the accepted error. At $T_c$ itself the parabola with Fermi supply gives 67, the image barrier 5.8.

At $0.8\,T_c=140$ K the sine formula returns $-5.6$, whereas the semiclassical image barrier gives 25, with the emission peak 0.08 eV below the top. This is thermal-field emission: the increasing slope of $S$ stops the peak at a finite depth. With a Boltzmann supply the peak would reach the Fermi level when $dS/du=1/kT$ there, near 61 K. The true supply rises less steeply close to that level, so the peak arrives at a lower temperature, and 61 K marks only roughly where field emission takes over. The tunnelling path at the Fermi level ends at 36.6 nm, inside the layer.

\section{Restoring the metal}

The parabola assumes a long run-up on the metal side. At energy $V_0$ the image well has local wave number $k_x<\sqrt{2mA/x}/\hbar$, so $k_xx$ stays below $\sqrt{2mAx_m}/\hbar\simeq1.2$ for $x<x_m$. A semiclassical wave needs $k_xx\gg1$, and there is no room for one.

I therefore solved the wave equation through the image barrier into a metal with free-electron mass and a band floor a rough 5 eV below the Fermi level, at normal incidence and with the far electrode omitted. The image potential and the oxide mass are kept down to the point where $V$ meets the band floor, 0.016 nm from the image plane, and $\psi$ and $\psi'/m$ are matched there. At such distances this is a model junction and does not describe a real interface. At 400 K this gives $C=0.63$, about half the semiclassical 1.31. The value depends on the metal: moving the band floor from 3 to 11 eV below the Fermi level lowers $C$ from 0.69 to 0.53, a metal mass between $0.28\,m_0$ and $2\,m_0$ gives 0.47 to 0.66, and cutting the well with a step at 0.05 to 0.5 nm gives 0.67 to 0.58. The transmission is 0.19 at the top, instead of $1/2$, and 0.75 at 0.1 eV above it. Some 31\% of the current still passes below the top, against 43\% for the parabola. Tunnelling is present, but in this model reflection outweighs it at 400 K and the total falls below $J_0$. On cooling the balance reverses: at 200 K the same model gives $C=1.49$ (from 1.7 to 1.2 over the same range of band floors), still well below the semiclassical 3.55. The temperature of the reversal also depends on the metal: with a metal mass of $0.28\,m_0$, $C$ is only 0.97 at 200 K. The factor (\ref{main}) is the correction for a parabolic top, and cannot serve here as the complete quantum correction to the absolute current.

\section{Beside a real gate stack}

Real contacts are not uniform and real oxides scatter. A Gaussian barrier spread of a rough 0.05 eV multiplies $J_0$ by $\langle e^{-\Delta V/kT}\rangle=e^{\sigma^2/2(kT)^2}=2.9$. A rough mobility of 100 cm$^2$/Vs gives $\omega\tau=2.3$ with $\tau=\mu m/e$, so ballistic motion is only moderately well satisfied. If carriers leave the top at drift velocity $v_d$, balancing $(n_0-n)v_R=nv_d$ multiplies the current by $1/(1+v_R/v_d)$, where $v_R=\sqrt{kT/2\pi m}$. With $v_R=5.9\times10^6$ cm/s and a rough $v_d=10^7$ cm/s the factor is 0.63. If the lattice followed the electron fully, the static permittivity 10 would replace 3.6: $T_c$ would rise to 225 K and $C$ to 1.81, while the weaker lowering would multiply $e^{-V_0/kT}$ by 0.28. In that case $\hbar\omega=0.12$ eV exceeds the lowering of 0.066 eV, so the parabolic 1.81 is only a rough scale. The field is 6\% of a rough 5 MV/cm breakdown field. These estimates make the absolute current uncertain by more than the 40\% that the parabolic $C$ adds.

For an HfO$_2$-like gate dielectric, with rough values $m=0.15\,m_0$, relative optical permittivity 4 and 1 MV/cm, $\hbar\omega=0.33$ eV and $T_c\simeq600$ K. For these parameters the sine formula is unusable at 300--400 K. Moreover, $\hbar\omega$ exceeds the lowering of 0.19 eV, so the parabola is itself a poor description and this $T_c$ is a rough scale. The current then has to be found from (\ref{J}) with the transmission of the actual barrier, including the finite film thickness. The remaining values are in the numerical output below.

\section*{Numbers as computed}
\begin{verbatim}
Inputs: Phi 1.1 eV, mass 0.28 m0, field 0.3 MV/cm
Inputs: eps optical 3.6, static 10.0; T 400 K; layer 50 nm
Image constant A = 0.1000 eV nm
Top position x_m = 1.826 nm
Barrier lowering = 0.1095 eV; top V0 = 0.9905 eV
hbar omega = 0.09457 eV
Tc = 174.7 K; 2Tc = 349.3 K
kT = 0.03447 eV; theta = 1.3718
Correction C = 1.3994; 1+theta^2/6 = 1.3136
a = 29.01 1/eV; b = 66.44 1/eV; 1/(b-a) = 0.0267 eV
Peak relative to top at 400 K = 0.0038 eV
A* = 33.65 A/(cm2 K2)
J without correction = 1.786e-06 A/cm2
J with correction = 2.499e-06 A/cm2
J from double energy sum = 2.499e-06 A/cm2
Largest relative Kemble-wave difference = 3.0e-05
Factor C: T, sine formula, image-barrier action
  200 K: 7.079, 3.554
  250 K: 2.705, 2.140
  300 K: 1.892, 1.664
  400 K: 1.399, 1.314
  600 K: 1.154, 1.119
Formula 10% above image action at T = 334 K
Parabola with Fermi supply at Tc: C = 66.81
Image barrier at Tc: C = 5.84
At 0.8 Tc = 139.7 K: sine formula -5.55
At 0.8 Tc: image C = 25.25
At 0.8 Tc: peak 0.081 eV below top
Peak reaches Fermi level near 61 K
Barrier exit at Fermi level = 36.6 nm
Anharmonic coefficient = 0.1875 (3/16 = 0.1875)
Metal band floor (rough) = 5.0 eV below Fermi level
Wave solution with metal: C = 0.627
Wave transmission at top = 0.190
Wave transmission 0.1 eV above top = 0.748
Share below top: parabola 0.426, wave 0.307
Static screening: Tc = 225.5 K, C = 1.807
Static screening: exp(-V0/kT) times 0.280
Mobility (rough) 100 cm2/Vs: omega*tau = 2.29
Emission velocity 5.87e+06 cm/s; drift (rough) 1.0e+07 cm/s
Drift-limited supply multiplies J by 0.63
Barrier spread (rough) 0.05 eV multiplies J by 2.86
Donors (rough) 1e+16 cm-3: field change 0.0066 MV/cm
Mass 10% larger: C = 1.354
Boltzmann error at top = 1.7e-13
Field / breakdown field (rough 5 MV/cm) = 0.06
HfO2-like (rough): mass 0.15 m0, eps 4.0, 1.0 MV/cm
HfO2-like: hbar omega 0.327 eV, lowering 0.190 eV
HfO2-like: Tc = 604 K
\end{verbatim}
